# Spin-orbit admixture of 6P7/2 and the g factor of Gd3+: test program

```python
"""
Spin-orbit mixing of 6P7/2 into the 8S7/2 ground level of a 4f7 ion.

Result under test:
    V = sqrt(14)*zeta
    w = (1 - gap/sqrt(gap**2 + 4*V**2))/2
    g = gs - (2/7)*(gs - 1)*w
zeta: spin-orbit constant; gap: E(6P)-E(8S) without spin-orbit coupling;
V: coupling element; w: weight of 6P7/2; gs: free-electron g factor.
The formulas are compared with diagonalization of the complete 4f7
configuration in the sector M_J = 7/2. Energies are in hartree.
The values of zeta and gap are rough, round model parameters.
"""
from itertools import combinations
from math import sqrt, factorial
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma, gammainc
from sympy.physics.wigner import wigner_3j

zeta = 0.0070
gap = 0.15
target_g = 1.992
gs = abs(physical_constants["electron g factor"][0])
hartree_ev = physical_constants["Hartree energy in eV"][0]

# Spin orbitals 0..6 have spin up and m=-3..3; 7..13 have spin down.
m_orb = [i % 7 - 3 for i in range(14)]
m_spin = [0.5 if i < 7 else -0.5 for i in range(14)]


def move(det, create, destroy):
    """Apply annihilators, then creators, in the listed order."""
    sign = 1
    for p in destroy:
        if not (det >> p) & 1:
            return 0, 0
        if bin(det & ((1 << p) - 1)).count("1") % 2:
            sign = -sign
        det ^= 1 << p
    for p in create:
        if (det >> p) & 1:
            return 0, 0
        if bin(det & ((1 << p) - 1)).count("1") % 2:
            sign = -sign
        det ^= 1 << p
    return sign, det


def act(terms, state):
    """Apply a second-quantized operator to a determinant expansion."""
    result = {}
    for det, amplitude in state.items():
        for value, create, destroy in terms:
            sign, new = move(det, create, destroy)
            if sign:
                result[new] = result.get(new, 0.0) + sign * value * amplitude
    return result


def norm(state):
    return sqrt(sum(x * x for x in state.values()))


# One-electron angular-momentum operators from their ladder action.
l_plus, s_plus, spin_orbit = [], [], []
for i in range(14):
    spin_orbit.append((m_orb[i] * m_spin[i], (i,), (i,)))
    if m_orb[i] < 3:
        ladder = sqrt(12 - m_orb[i] * (m_orb[i] + 1))
        l_plus.append((ladder, (i + 1,), (i,)))
        if i < 7:
            spin_orbit.append((ladder / 2, (i + 8,), (i,)))
            spin_orbit.append((ladder / 2, (i,), (i + 8,)))
    if i >= 7:
        s_plus.append((1.0, (i - 7,), (i,)))

# All seven-electron determinants with M_J = 7/2.
determinants = []
for occupied in combinations(range(14), 7):
    if abs(sum(m_orb[i] + m_spin[i] for i in occupied) - 3.5) < 1e-10:
        determinants.append(sum(1 << i for i in occupied))
position = {det: i for i, det in enumerate(determinants)}
dimension = len(determinants)


def matrix(terms):
    result = np.zeros((dimension, dimension))
    for column, det in enumerate(determinants):
        for new, value in act(terms, {det: 1.0}).items():
            result[position[new], column] += value
    return result


def vector(state):
    result = np.zeros(dimension)
    for det, value in state.items():
        result[position[det]] = value
    return result


def coulomb_terms(k):
    """Coulomb operator multiplying the Slater integral F^k."""
    reduced = 7 * float(wigner_3j(3, k, 3, 0, 0, 0))
    angular = {}
    for a in range(-3, 4):
        for b in range(-3, 4):
            angular[a, b] = ((-1) ** abs(a) * reduced
                             * float(wigner_3j(3, k, 3, -a, a - b, b)))

    def integral(a, b, c, d):
        if m_spin[a] != m_spin[c] or m_spin[b] != m_spin[d]:
            return 0.0
        if m_orb[a] + m_orb[b] != m_orb[c] + m_orb[d]:
            return 0.0
        return (angular[m_orb[c], m_orb[a]]
                * angular[m_orb[b], m_orb[d]])

    terms = []
    pairs = list(combinations(range(14), 2))
    for a, b in pairs:
        for c, d in pairs:
            value = integral(a, b, c, d) - integral(a, b, d, c)
            if abs(value) > 1e-14:
                terms.append((value, (b, a), (c, d)))
    return terms


def radial_integral(k):
    """F^k for u(r)^2 proportional to r^8 exp(-r), in scaled units."""
    def integrand(x):
        return (x ** (7 - k) * np.exp(-x)
                * gamma(9 + k) * gammainc(9 + k, x))
    value = quad(integrand, 0, 100, epsabs=1e-5, epsrel=1e-10, limit=200)[0]
    return 2 * value / factorial(8) ** 2


so_matrix = matrix(spin_orbit)
coulomb_parts = {k: matrix(coulomb_terms(k)) for k in (2, 4, 6)}
assert np.allclose(so_matrix, so_matrix.T, atol=1e-12)
assert all(np.allclose(a, a.T, atol=1e-12) for a in coulomb_parts.values())

# The octet and the state generated from it by spin-orbit coupling.
octet_state = {(1 << 7) - 1: 1.0}
coupled = act(spin_orbit, octet_state)
coupled = {det: x for det, x in coupled.items() if abs(x) > 1e-12}
coupling_factor = norm(coupled)
sextet_state = {det: x / coupling_factor for det, x in coupled.items()}
octet = vector(octet_state)
sextet = vector(sextet_state)
assert abs(coupling_factor - sqrt(14)) < 1e-12
assert norm(act(l_plus, sextet_state)) < 1e-12
assert norm(act(s_plus, sextet_state)) < 1e-12
for det in sextet_state:
    occupied = [i for i in range(14) if (det >> i) & 1]
    assert sum(m_orb[i] for i in occupied) == 1
    assert sum(m_spin[i] for i in occupied) == 2.5
assert abs(sextet @ so_matrix @ sextet) < 1e-12

# Both states must be eigenstates of every Coulomb component.
for part in coulomb_parts.values():
    for state in (octet, sextet):
        energy = state @ part @ state
        assert np.linalg.norm(part @ state - energy * state) < 1e-11

# Radial ratios fix the spectrum's shape; the chosen gap fixes its scale.
radial = {k: radial_integral(k) for k in (2, 4, 6)}
shape = sum(radial[k] / radial[2] * coulomb_parts[k] for k in (2, 4, 6))
unit_gap = sextet @ shape @ sextet - octet @ shape @ octet
slater_f2 = gap / unit_gap
coulomb = slater_f2 * shape
assert slater_f2 > 0
coulomb_levels = np.linalg.eigvalsh(coulomb)
assert abs(coulomb_levels[0] - octet @ coulomb @ octet) < 1e-11
assert coulomb_levels[1] - coulomb_levels[0] > 0.1

moment = np.diag([
    sum(m_orb[i] + gs * m_spin[i] for i in range(14) if (det >> i) & 1)
    for det in determinants])


def full_g(strength):
    """g from the central energy slope in a small field energy."""
    field = 1e-4
    base = coulomb + strength * so_matrix
    upper = np.linalg.eigvalsh(base + field * moment)[0]
    lower = np.linalg.eigvalsh(base - field * moment)[0]
    return (upper - lower) / (2 * field * 3.5)


def two_level_weight(strength):
    v = sqrt(14) * strength
    return (1 - gap / sqrt(gap ** 2 + 4 * v ** 2)) / 2


def two_level_g(strength):
    return gs - 2 * (gs - 1) * two_level_weight(strength) / 7


v = sqrt(14) * zeta
theta = 0.5 * np.arctan2(2 * v, gap)
weight = two_level_weight(zeta)
g_sextet = (2 + 5 * gs) / 7
g_two = two_level_g(zeta)

# Check the formulas against the numerically projected two-state problem.
basis = np.column_stack((octet, sextet))
hamiltonian = coulomb + zeta * so_matrix
small_levels, small_vectors = np.linalg.eigh(basis.T @ hamiltonian @ basis)
small_ground = basis @ small_vectors[:, 0]
assert abs((sextet @ small_ground) ** 2 - weight) < 1e-11
assert abs(small_ground @ moment @ small_ground / 3.5 - g_two) < 1e-11
assert abs(sextet @ moment @ sextet / 3.5 - g_sextet) < 1e-11
assert small_vectors[0, 0] * small_vectors[1, 0] < 0

levels, vectors = np.linalg.eigh(hamiltonian)
ground = vectors[:, 0]
octet_weight = (octet @ ground) ** 2
sextet_weight = (sextet @ ground) ** 2
other_weight = 1 - octet_weight - sextet_weight
g_complete = full_g(zeta)
assert abs(g_complete - ground @ moment @ ground / 3.5) < 1e-6
ground_state = dict(zip(determinants, ground))
assert norm(act(l_plus + s_plus, ground_state)) < 1e-9

# Neglected terms enter only through 6P, so their effect is higher order.
assert abs(g_complete - g_two) < 1e-3
assert g_complete > 1.993

# Weak-coupling law tested in the complete configuration.
weak_zeta = zeta / 50
weak_ground = np.linalg.eigh(coulomb + weak_zeta * so_matrix)[1][:, 0]
weak_weight = (sextet @ weak_ground) ** 2
weak_law = 14 * (weak_zeta / gap) ** 2
assert abs(weak_weight / weak_law - 1) < 1e-3

# Parameters that would be needed for the posed g value.
needed_weight = 7 * (gs - target_g) / (2 * (gs - 1))
needed_angle = np.arcsin(sqrt(needed_weight))
needed_two = gap * np.tan(2 * needed_angle) / (2 * sqrt(14))
needed_full = brentq(lambda x: full_g(x) - target_g, zeta, 0.012,
                     xtol=1e-9)
projected = basis.T @ (coulomb + needed_two * so_matrix) @ basis
needed_vector = basis @ np.linalg.eigh(projected)[1][:, 0]
assert abs(needed_vector @ moment @ needed_vector / 3.5 - target_g) < 1e-10
assert needed_two > zeta and needed_full > zeta

print(f"Input spin-orbit constant zeta: {zeta:.4f} hartree")
print(f"Input unperturbed 6P-8S gap: {gap:.4f} hartree")
print(f"Free-electron g factor: {gs:.6f} (dimensionless)")
print(f"Coupling divided by zeta: {coupling_factor:.6f} (dimensionless)")
print(f"Coupling V: {v:.6f} hartree")
print(f"First-order amplitude magnitude V/gap: {v/gap:.5f} (dimensionless)")
print(f"Mixing angle theta: {theta:.5f} rad")
print(f"Two-level 8S amplitude: {np.cos(theta):.5f} (dimensionless)")
print(f"Two-level 6P amplitude: {-np.sin(theta):.5f} (dimensionless)")
print(f"Two-level 6P weight: {weight:.5f} (dimensionless)")
print(f"Two-level 6P weight: {100*weight:.2f} percent")
print(f"g factor of pure 6P7/2: {g_sextet:.6f} (dimensionless)")
print(f"Two-level g factor: {g_two:.5f} (dimensionless)")
print(f"Two-level change in g: {g_two-gs:.5f} (dimensionless)")
print(f"Two-level separation after mixing: "
      f"{small_levels[1]-small_levels[0]:.5f} hartree")
print(f"Full-sector dimension: {dimension} determinants")
print(f"Slater ratio F4/F2: {radial[4]/radial[2]:.5f} (dimensionless)")
print(f"Slater ratio F6/F2: {radial[6]/radial[2]:.5f} (dimensionless)")
print(f"Scaled Slater integral F2: {slater_f2:.5f} hartree")
print(f"Full-model 8S weight: {octet_weight:.5f} (dimensionless)")
print(f"Full-model 6P weight: {sextet_weight:.5f} (dimensionless)")
print(f"Full-model weight of other terms: {other_weight:.6f} (dimensionless)")
print(f"Full-model g factor: {g_complete:.5f} (dimensionless)")
print(f"Full-model change in g: {g_complete-gs:.5f} (dimensionless)")
print(f"Full minus two-level g: {g_complete-g_two:.6f} (dimensionless)")
print(f"Weak-coupling test zeta: {weak_zeta:.6f} hartree")
print(f"Weak-coupling weight / predicted weight: "
      f"{weak_weight/weak_law:.6f} (dimensionless)")
print(f"Posed g factor: {target_g:.3f} (dimensionless)")
print(f"6P weight needed for posed g: {needed_weight:.5f} (dimensionless)")
print(f"Two-level zeta needed for posed g: {needed_two:.6f} hartree")
print(f"Full-model zeta needed for posed g: {needed_full:.6f} hartree")
print(f"Input zeta converted: {zeta*hartree_ev:.4f} eV")
print(f"Input gap converted: {gap*hartree_ev:.4f} eV")
print("all good")
```

Output:

```
Input spin-orbit constant zeta: 0.0070 hartree
Input unperturbed 6P-8S gap: 0.1500 hartree
Free-electron g factor: 2.002319 (dimensionless)
Coupling divided by zeta: 3.741657 (dimensionless)
Coupling V: 0.026192 hartree
First-order amplitude magnitude V/gap: 0.17461 (dimensionless)
Mixing angle theta: 0.16799 rad
Two-level 8S amplitude: 0.98592 (dimensionless)
Two-level 6P amplitude: -0.16720 (dimensionless)
Two-level 6P weight: 0.02796 (dimensionless)
Two-level 6P weight: 2.80 percent
g factor of pure 6P7/2: 1.715942 (dimensionless)
Two-level g factor: 1.99431 (dimensionless)
Two-level change in g: -0.00801 (dimensionless)
Two-level separation after mixing: 0.15888 hartree
Full-sector dimension: 237 determinants
Slater ratio F4/F2: 0.66815 (dimensionless)
Slater ratio F6/F2: 0.49432 (dimensionless)
Scaled Slater integral F2: 0.40590 hartree
Full-model 8S weight: 0.96946 (dimensionless)
Full-model 6P weight: 0.02984 (dimensionless)
Full-model weight of other terms: 0.000709 (dimensionless)
Full-model g factor: 1.99340 (dimensionless)
Full-model change in g: -0.00892 (dimensionless)
Full minus two-level g: -0.000916 (dimensionless)
Weak-coupling test zeta: 0.000140 hartree
Weak-coupling weight / predicted weight: 0.999992 (dimensionless)
Posed g factor: 1.992 (dimensionless)
6P weight needed for posed g: 0.03603 (dimensionless)
Two-level zeta needed for posed g: 0.008052 hartree
Full-model zeta needed for posed g: 0.007516 hartree
Input zeta converted: 0.1905 eV
Input gap converted: 4.0817 eV
all good
```
